# Coercive half-width and internal bias from two switching fields

## Problem

A thin-film ferroelectric capacitor is cycled with a slowly varying voltage. On the rising sweep its polarization changes sign at the applied field $E_+=+1.4$ MV/cm, and on the falling sweep at $E_-=-0.8$ MV/cm. The loop is displaced along the field axis, which is the signature of imprint.

Applied field and polarization are counted positive along the same axis, normal to the film. The applied field is the voltage divided by the film thickness. The internal bias $E_b$ is defined as a field that adds to the applied one,

$$E_{\rm eff}=E+E_b .$$

A positive $E_b$ therefore favours positive polarization. The bias is taken as uniform and constant during the loop. Without it, the film would switch at equal and opposite fields $+E_c$ and $-E_c$, where $E_c>0$ is the coercive half-width. Both switching fields come from the same loop, so frequency, temperature and cycling history are common to them.

(a) Find $E_c$ and $E_b$, and express them as voltages for a film 10 nm thick.

(b) Which polarization state is the less stable one at zero applied field? Estimate the energy difference between the states for a polarization scale $P_s=20$ µC/cm².

(c) Each switching field is read with an independent standard error of 0.05 MV/cm. What are the errors of $E_c$ and $E_b$?

(d) What can be concluded if the film does not have equal and opposite intrinsic switching fields?

## First estimate by scaling

Both switching fields have magnitudes near 1 MV/cm, so the coercive half-width must be of that size:

$$E_c\sim 1\ \text{MV/cm}.$$

An unbiased film would have $|E_+|=|E_-|$. The mismatch of the two magnitudes, $1.4-0.8=0.6$ MV/cm, can come only from the bias under the stated assumptions, and it sets the scale:

$$|E_b|\sim 0.6\ \text{MV/cm},$$

up to a numerical factor that scaling does not supply.

The sign follows from the direction of the mismatch. Switching to positive polarization needs the larger applied field, so the internal field opposes positive polarization and $E_b<0$. The positive state should then be the less stable one.

A field acting on a polarization gives an energy density of order field times polarization. The units combine conveniently: 1 MV/cm times 1 µC/cm² is $10^6\times10^{-6}$ V C/cm³, or 1 J/cm³. The energy difference between the states is thus of order $20\times0.6=12$ J/cm³.

## Exact solution

### (a) Half-width and bias

Switching occurs when the effective field, not the applied field, reaches the intrinsic threshold. On the rising and falling sweeps this means

$$E_++E_b=+E_c,\qquad E_-+E_b=-E_c .$$

These are two linear equations for two unknowns. Subtracting the second from the first removes the bias:

$$E_+-E_-=2E_c\quad\Longrightarrow\quad E_c=\frac{E_+-E_-}{2}.$$

Adding them removes the half-width:

$$E_++E_-+2E_b=0\quad\Longrightarrow\quad E_b=-\frac{E_++E_-}{2}.$$

With the measured values,

$$E_c=\frac{1.4-(-0.8)}{2}=1.10\ \text{MV/cm},$$

$$E_b=-\frac{1.4+(-0.8)}{2}=-0.30\ \text{MV/cm}.$$

Substitution returns the data: $1.4-0.3=+1.1$ and $-0.8-0.3=-1.1$ MV/cm.

The centre of the loop on the applied-field axis is

$$E_{\rm shift}=\frac{E_++E_-}{2}=+0.30\ \text{MV/cm}=-E_b .$$

The loop moves opposite to the internal field, because at the centre the applied field has to cancel the bias. If the name "internal bias" were given to the loop shift instead, the same film would be described by $+0.30$ MV/cm. The number needs its definition beside it.

For a thickness of 10 nm, a field of 1 MV/cm, or $10^8$ V/m, corresponds to $10^8\times10^{-8}=1$ V. The half-width is therefore 1.10 V and the bias is $-0.30$ V, with voltage counted positive when it produces a positive applied field.

Two limits help in reading the formulas. If $E_-=-E_+$, the bias vanishes and $E_c=E_+$. If the bias becomes so negative that $E_b=-E_c$, then $E_-=-E_c-E_b=0$: the positive state switches back as soon as the applied field is removed. Retention of both states at zero field thus requires $|E_b|<E_c$ in this threshold picture. Here the positive state is 0.8 MV/cm away from its switching field and the negative state 1.4 MV/cm away from its own.

The same thresholds limit the drive. A symmetric alternating field must exceed $E_c+|E_b|=1.4$ MV/cm in amplitude to write both states. With an amplitude between 0.8 and 1.4 MV/cm it can erase the positive state but cannot write it again.

### A double well as a check of the signs

The linear equations do not depend on a particular ferroelectric energy. A model energy does, however, allow the sign of the bias to be followed through an actual switching process. Let $p=P/P_s$, and take the energy density

$$u(p)=P_s\left[A\left(\frac{p^4}{4}-\frac{p^2}{2}\right)-(E+E_b)p\right],$$

where $A>0$ has the unit of a field. The last term lowers the energy of positive $p$ when $E+E_b$ is positive, as the convention demands. Setting $du/dp=0$ gives

$$E+E_b=A(p^3-p).$$

A stationary point is a minimum if $d^2u/dp^2=P_sA(3p^2-1)>0$, so a minimum must have $|p|>1/\sqrt3$.

On a rising sweep the film starts in the negative minimum. This minimum disappears when $p$ reaches $-1/\sqrt3$, where the effective field is

$$A\left(-\frac{1}{3\sqrt3}+\frac{1}{\sqrt3}\right)=\frac{2A}{3\sqrt3}.$$

The right-hand side $A(p^3-p)$ is odd in $p$, so the positive minimum disappears at the opposite effective field. The model thus has symmetric thresholds, with

$$E_c=\frac{2A}{3\sqrt3},\qquad A=\frac{3\sqrt3}{2}\times1.10=2.858\ \text{MV/cm}.$$

Following the surviving minimum numerically with $E_b=-0.30$ MV/cm gives sign changes at $+1.399$ and $-0.799$ MV/cm. The field step is 0.002 MV/cm and the midpoint of the switching step is recorded, so the differences of 0.001 MV/cm from the data are half a step. With the bias reversed to $+0.30$ MV/cm, the sign changes move to $+0.799$ and $-1.399$ MV/cm. That is the mirrored loop, not the measured one, and the sign of $E_b$ is confirmed.

### (b) Stability at zero applied field

At $E=0$ the stationary points obey $A(p^3-p)=E_b$. For the extracted values they are

- the positive state, $p=0.9427$;
- the top of the barrier, $p=0.1062$;
- the negative state, $p=-1.0488$.

Their energies can be found without fourth powers. Multiplying the stationary condition by $p$ gives $Ap^4=Ap^2+E_bp$. Inserting this into $u$ at $E=0$,

$$u=P_s\left[\frac{Ap^2+E_bp}{4}-\frac{Ap^2}{2}-E_bp\right]
=-P_s\left[\frac{Ap^2}{4}+\frac{3E_bp}{4}\right].$$

With $P_s=20$ µC/cm², this yields $-8.46$ J/cm³ for the positive state, $+0.32$ J/cm³ for the barrier top and $-20.44$ J/cm³ for the negative state. The barrier out of the positive state is 8.77 J/cm³, and the barrier out of the negative state is 20.76 J/cm³. The positive state is higher in energy by 11.98 J/cm³ and has the lower barrier. It is the less stable state on both counts.

These numbers can be understood by expanding in the bias. At a stationary point, a small change of $p$ does not alter $u$ to first order, so only the explicit dependence on $E_b$ contributes to the derivative:

$$\frac{du}{dE_b}=-P_sp .$$

Solving the stationary condition to first order in $E_b/A$ around $p=+1$, $0$ and $-1$ gives

$$p_\uparrow\simeq1+\frac{E_b}{2A},\qquad p_0\simeq-\frac{E_b}{A},\qquad p_\downarrow\simeq-1+\frac{E_b}{2A}.$$

Without bias both wells have energy $-P_sA/4$ and the barrier top has energy zero. Integrating the derivative from zero bias,

$$u_\uparrow\simeq-\frac{P_sA}{4}-P_sE_b-\frac{P_sE_b^2}{4A},$$

$$u_\downarrow\simeq-\frac{P_sA}{4}+P_sE_b-\frac{P_sE_b^2}{4A},\qquad
u_0\simeq\frac{P_sE_b^2}{2A}.$$

The energy difference is therefore

$$u_\uparrow-u_\downarrow\simeq-2P_sE_b=2P_s|E_b|=2\times20\times0.30=12.00\ \text{J/cm}^3,$$

where the second equality uses $E_b<0$. The quadratic terms cancel, which is why the estimate is so close to the model value of 11.98 J/cm³.

The barriers are

$$u_0-u_{\uparrow,\downarrow}\simeq\frac{P_sA}{4}\pm P_sE_b+\frac{3P_sE_b^2}{4A},$$

with the upper sign for the positive state. The three terms are 14.29, $\mp6.00$ and 0.47 J/cm³. Their sums, 8.76 and 20.76 J/cm³, agree with the full model to about 0.01 J/cm³. The linear term separates the barriers; the quadratic term raises both equally.

These barriers belong to a film whose polarization reverses uniformly. Real films can switch by nucleation and domain-wall motion, which this energy does not describe. The calculation shows the direction of the asymmetry, but it does not give a retention time.

### (c) Reading errors

Let the reading errors of $E_+$ and $E_-$ be $\delta_+$ and $\delta_-$, independent, with zero mean and common standard deviation $s$. The linear formulas give

$$\delta E_c=\frac{\delta_+-\delta_-}{2},\qquad
\delta E_b=-\frac{\delta_++\delta_-}{2}.$$

On squaring and averaging, the cross terms vanish because the errors are independent. Each variance is $(s^2+s^2)/4=s^2/2$, so

$$\sigma(E_c)=\sigma(E_b)=\frac{s}{\sqrt2}=\frac{0.05}{\sqrt2}=0.035\ \text{MV/cm}.$$

The covariance is

$$\langle\delta E_c\,\delta E_b\rangle=-\frac{\langle\delta_+^2\rangle-\langle\delta_-^2\rangle}{4}=0,$$

so the two errors are uncorrelated. Random sampling gives standard deviations of 0.0354 and 0.0353 MV/cm and a correlation of $-0.0035$, in line with these results.

The absolute errors are equal, but the relative ones are not: about 3% of $E_c$ and about 12% of $|E_b|$. The bias is half the difference of two larger magnitudes, so the same absolute error is a larger fraction of it.

Systematic errors act differently. A common offset $\delta$ in both applied fields cancels in $E_c$ and changes $E_b$ by $-\delta$. A wrong film thickness multiplies both fields by the same factor, so it changes $E_c$ and $E_b$ but leaves their ratio intact.

### (d) Unequal intrinsic thresholds

Suppose that the unbiased film switches at $+c_+$ and $-c_-$, with $c_+\ne c_-$. The switching conditions become

$$E_+=c_+-E_b,\qquad E_-=-c_--E_b .$$

Applying the formulas of part (a) to these data gives

$$\frac{E_+-E_-}{2}=\frac{c_++c_-}{2},\qquad
-\frac{E_++E_-}{2}=E_b-\frac{c_+-c_-}{2}.$$

The first result is the mean intrinsic threshold. The second mixes the bias with the intrinsic asymmetry. Two measured fields cannot determine the three unknowns $c_+$, $c_-$ and $E_b$.

An explicit energy shows that this ambiguity can be realized. Set $E_b=0$ and add $P_sBp^3/3$ to the double well. The equilibrium condition is then

$$E=A(p^3-p)+Bp^2 .$$

The minima disappear where the derivative of the right-hand side vanishes, $3Ap^2+2Bp-A=0$, or

$$p=\frac{-B\pm\sqrt{B^2+3A^2}}{3A}.$$

For $A=2.714$ and $B=0.879$ MV/cm these points are $p=-0.695$ and $p=0.479$. Inserting them into the equilibrium condition gives $E=+1.40$ and $E=-0.80$ MV/cm. A numerical sweep of this energy switches at $+1.399$ and $-0.799$ MV/cm, with an apparent bias of $-0.300$ MV/cm, although the energy contains no bias field.

The reason becomes clear when the origin of polarization is moved. With $p=q-B/(3A)$, the quadratic term cancels and the equilibrium condition reads

$$E=Aq^3-\left(A+\frac{B^2}{3A}\right)q+\left[\frac{B}{3}+\frac{2B^3}{27A^2}\right].$$

The first two terms are odd in $q$ and describe a symmetric loop. The bracket is a constant field, $0.293+0.007=0.300$ MV/cm, which shifts that loop to the right. In the variable $q$ the film is a symmetric double well with a bias of $-0.300$ MV/cm.

Within this quartic model, then, a cubic term can be exchanged for a bias field by moving the zero of polarization and adjusting the coefficients of the symmetric well. A loop that records only changes of polarization does not fix that origin. The tendency towards the negative state is the same in either description, so the conclusion of part (b) about the less stable state survives in this model. For a general energy with unequal thresholds, the two switching fields alone do not guarantee it. What does not follow from the two switching fields is the physical origin of the asymmetry. The value $-0.30$ MV/cm is an equivalent bias, and it can be identified with an actual internal field only if the symmetry of the unbiased film is established separately.

A bias that changes during the loop breaks another assumption. Let it be $b_+$ at the rising switching event and $b_-$ at the falling one, with symmetric thresholds $\pm E_c$. Then $E_+=E_c-b_+$ and $E_-=-E_c-b_-$, and the formulas return

$$\frac{E_+-E_-}{2}=E_c-\frac{b_+-b_-}{2},\qquad
-\frac{E_++E_-}{2}=\frac{b_++b_-}{2}.$$

The extracted bias is now the mean of the two values, while their difference enters the apparent half-width. Charge that moves within one cycle can therefore alter the apparent coercive field even if the intrinsic threshold stays fixed.

## Comparison of the estimate with the exact solution

The scaling estimate $E_c\sim1$ MV/cm lies about 9% below the exact 1.10 MV/cm. It works because the half-width is the mean of the two magnitudes, and both are near 1 MV/cm.

The estimate $|E_b|\sim0.6$ MV/cm has the correct sign attached to it but is too large by a factor of two. The exact equations show where the factor arises. A negative bias raises the magnitude of the positive switching field by $|E_b|$ and lowers that of the negative one by the same amount. The mismatch counts the bias twice:

$$|E_+|-|E_-|=(E_c+|E_b|)-(E_c-|E_b|)=2|E_b| .$$

The energy estimate of 12 J/cm³ nevertheless agrees with the first-order result. Reversing the polarization changes it by $2P_s$, not $P_s$, so the energy difference also contains a factor of two. The scaling argument omitted this factor and overestimated the bias by the same one:

$$2P_s|E_b|=P_s\left(|E_+|-|E_-|\right).$$

To first order in the bias, the mismatch of the switching fields therefore gives the energy difference directly, without a separate extraction of $E_b$. The numerical output below lists the values for both sweeps, the barriers, the error sampling and the bias-free energy.

## Calculated quantities

```
Positive switching field: +1.40 MV/cm
Negative switching field: -0.80 MV/cm
Coercive half-width: 1.10 MV/cm
Loop shift: +0.30 MV/cm
Internal bias: -0.30 MV/cm
Chosen film thickness: 10 nm
Half-width as voltage: 1.10 V
Internal bias as voltage: -0.30 V
Chosen Ps: 20 uC/cm^2
Double-well coefficient A: 2.858 MV/cm
Sweep field step: 0.002 MV/cm
Simulated switching up: +1.399 MV/cm
Simulated switching down: -0.799 MV/cm
Reversed bias, switching up: +0.799 MV/cm
Reversed bias, switching down: -1.399 MV/cm
Zero-field p, positive state: +0.9427 (no unit)
Zero-field p, barrier top: +0.1062 (no unit)
Zero-field p, negative state: -1.0488 (no unit)
Barrier from positive state: 8.77 J/cm^3
Barrier from negative state: 20.76 J/cm^3
Energy of positive minus negative: 11.98 J/cm^3
Estimate 2*Ps*|bias|: 12.00 J/cm^3
Chosen reading error: 0.050 MV/cm
Error of each result, rule: 0.0354 MV/cm
Sampled error, half-width: 0.0354 MV/cm
Sampled error, bias: 0.0353 MV/cm
Sampled error correlation: -0.0035 (no unit)
Bias-free asymmetric energy, A: 2.714 MV/cm
Bias-free asymmetric energy, B: 0.879 MV/cm
Bias-free model, switching up: +1.399 MV/cm
Bias-free model, switching down: -0.799 MV/cm
Bias-free model, apparent bias: -0.300 MV/cm
```
